\section*{Current through a Mott barrier}

\subsection*{1. Structure, signs and premises}

A metal fills $x<0$. An undoped semiconductor layer fills $0<x<L$. A heavily doped $n^+$ region of the same semiconductor fills $x>L$. All quantities depend on $x$ alone.

Conventions:
\begin{itemize}
\item $q>0$ is the elementary charge, $k$ is Boltzmann's constant and $V_T=kT/q$.
\item $V$ is the voltage of the metal relative to the $n^+$ region. Forward bias is $V>0$.
\item $J$ is the electric current density along $+x$, from metal to semiconductor. It is positive when electrons move toward the metal.
\item $E_C(x)$ is the conduction band edge. $E_{Fm}$ and $E_{Fn}$ are the Fermi levels of the metal and of the $n^+$ region. The electron energy is $-q$ times the electric potential, so
\begin{equation}
E_{Fn}-E_{Fm}=qV .
\end{equation}
\end{itemize}

Premises:
\begin{enumerate}
\item The barrier height $\phi_B=[E_C(0)-E_{Fm}]/q$ does not depend on bias.
\item The layer holds no space charge: it has no ionised dopants, and the charge of its electrons is left out of Poisson's equation. Section 8 restores the electron charge at zero bias.
\item The $n^+$ region is an equipotential up to $x=L$, with $E_C(L)-E_{Fn}=q\phi_n$ at every bias.
\item The electrons are nondegenerate, with effective density of states $N_C$. Their mobility $\mu$ is constant, and their diffusion coefficient is $D=\mu V_T$ by the Einstein relation.
\item The electron density at the metal keeps its equilibrium value at every bias. Section 7 replaces this premise by a finite rate of exchange.
\item The state is steady and isothermal. Holes, generation, recombination and tunnelling are left out.
\item The bias satisfies $V<V_{bi}$, where $V_{bi}=\phi_B-\phi_n>0$.
\end{enumerate}

\subsection*{2. Field and capacitance}

Define the downward bend of the band, measured from the metal, by
\begin{equation}
\psi(x)=\frac{E_C(0)-E_C(x)}{q},\qquad \psi(0)=0 .
\end{equation}
At the far side of the layer,
\begin{align}
q\psi(L)&=[E_C(0)-E_{Fm}]-[E_C(L)-E_{Fn}]-[E_{Fn}-E_{Fm}]\nonumber\\
&=q\phi_B-q\phi_n-qV .
\end{align}
Hence
\begin{equation}
\psi(L)=V_{bi}-V .
\end{equation}

$\psi$ differs from the electric potential by a constant, so Poisson's equation without space charge reads $\psi''=0$. With the two boundary values,
\begin{equation}
\psi(x)=Fx,\qquad F=\frac{V_{bi}-V}{L}>0 .
\end{equation}
The electric field component along $x$ is $-\psi'=-F$. The field is uniform and points toward the metal, and its force on an electron points toward the $n^+$ region.

Let $\varepsilon$ be the permittivity of the layer. Gauss's law at the metal surface gives the metal charge per area
\begin{equation}
Q_m=-\varepsilon F=-\frac{\varepsilon(V_{bi}-V)}{L}.
\end{equation}
The differential capacitance per area is therefore
\begin{equation}
C=\frac{dQ_m}{dV}=\frac{\varepsilon}{L}.
\end{equation}
It does not depend on bias, because $Q_m$ is linear in $V$.

\subsection*{3. Transport equation for a general band profile}

Drift in the field $-\psi'$ and diffusion add to
\begin{equation}
J=-q\mu n\psi'+qDn'=q\mu\,(V_Tn'-n\psi').
\end{equation}
The product rule gives
\begin{equation}
V_T e^{\psi/V_T}\frac{d}{dx}\left(n e^{-\psi/V_T}\right)=V_Tn'-n\psi' ,
\end{equation}
so the transport equation becomes
\begin{equation}
J e^{-\psi/V_T}=qD\frac{d}{dx}\left(n e^{-\psi/V_T}\right).
\end{equation}
In the steady state without generation or recombination, $J$ is the same at every $x$. Integration across the layer yields
\begin{equation}
J\int_0^L e^{-\psi/V_T}dx=qD\left[n(L)e^{-\psi(L)/V_T}-n(0)\right].
\end{equation}

The boundary densities follow from Boltzmann statistics. At the metal,
\begin{equation}
n(0)=n_0=N_C e^{-\phi_B/V_T}.
\end{equation}
At $x=L$ the electrons share the Fermi level of the $n^+$ region. Since $E_C(L)-E_{Fn}=q[\phi_B-\psi(L)-V]$,
\begin{equation}
n(L)=n_0e^{[\psi(L)+V]/V_T},\qquad n(L)e^{-\psi(L)/V_T}=n_0e^{V/V_T}.
\end{equation}
The current is then
\begin{equation}
J=\frac{qDn_0\left(e^{V/V_T}-1\right)}{\int_0^L e^{-\psi(x)/V_T}dx}.
\end{equation}
This step has not used the uniform field. It holds for any profile $\psi(x)$ that meets the same transport and boundary premises.

\subsection*{4. The characteristic}

For the uniform field the integral is elementary:
\begin{equation}
\int_0^L e^{-Fx/V_T}dx=\frac{V_T}{F}\left(1-e^{-FL/V_T}\right),\qquad FL=V_{bi}-V .
\end{equation}
Insert this and use $D/V_T=\mu$:
\begin{equation}
\boxed{J=q\mu N_C\,\frac{V_{bi}-V}{L}\,e^{-\phi_B/V_T}\,
\frac{e^{V/V_T}-1}{1-e^{-(V_{bi}-V)/V_T}}}
\end{equation}

Three properties can be read off.
\begin{itemize}
\item $J=0$ at $V=0$, as equilibrium requires.
\item $J$ has the sign of $V$, since the other factors are positive for $V<V_{bi}$.
\item At fixed $\phi_B$ and $V_{bi}$, $J$ is proportional to $1/L$.
\end{itemize}

The flat-band limit gives a further check. Let $u=V_{bi}-V\to0$. Then $u/(1-e^{-u/V_T})\to V_T$, and
\begin{equation}
J\to\frac{qDn_0}{L}\left(e^{V_{bi}/V_T}-1\right)=qD\,\frac{n(L)-n_0}{L}.
\end{equation}
The last form follows from $n(L)=N_Ce^{-\phi_n/V_T}=n_0e^{V_{bi}/V_T}$. It is pure diffusion down a linear density profile, as it must be without a field.

\subsection*{5. Electron density and reverse current}

For constant $F$ and $J$ the transport equation is linear, with the general solution $n=A+Be^{Fx/V_T}$. The boundary values fix the constants:
\begin{equation}
n(x)=n_0+\left[n(L)-n_0\right]\frac{e^{Fx/V_T}-1}{e^{FL/V_T}-1}.
\end{equation}
The exponential part carries no net current, because its drift and diffusion cancel. The constant part $A$ carries
\begin{equation}
J=-q\mu FA,\qquad A=n_0-\frac{n(L)-n_0}{e^{FL/V_T}-1}.
\end{equation}

Now let $V=-V_R$ with $V_R\gg V_T$. The last term of $A$ vanishes exponentially as $V_R$ grows, since $n(L)$ is fixed and $FL=V_{bi}+V_R$. Thus $A\to n_0$ and
\begin{equation}
J\to-q\mu n_0\,\frac{V_{bi}+V_R}{L}.
\end{equation}
The reverse current is the drift of the density $n_0$ in the uniform field. It does not saturate within these premises. It is linear in $V$ with slope
\begin{equation}
\frac{dJ}{dV}\to\frac{q\mu n_0}{L},
\end{equation}
and the straight line, extended to $J=0$, meets the voltage axis at $V=V_{bi}$.

\subsection*{6. Slope at zero and forward bias}

Near $V=0$ the factor $e^{V/V_T}-1$ is $V/V_T$ to first order. The other factors may be taken at $V=0$, so the conductance per area is
\begin{equation}
G_0=\left.\frac{dJ}{dV}\right|_{0}=\frac{q\mu n_0}{L}\,\frac{V_{bi}}{V_T}\,\frac{1}{1-e^{-V_{bi}/V_T}}.
\end{equation}

For $V>0$ take the logarithm of the characteristic and differentiate each factor:
\begin{equation}
\frac{d\ln J}{dV}=\frac{1}{V_T\left(1-e^{-V/V_T}\right)}
+\frac{1}{V_T\left(e^{(V_{bi}-V)/V_T}-1\right)}-\frac{1}{V_{bi}-V}.
\end{equation}
The first term comes from $e^{V/V_T}-1$, the second from the denominator and the third from the field. When both $V$ and $V_{bi}-V$ are much larger than $V_T$, the first term tends to $1/V_T$ and the second vanishes exponentially.

Define the ideality factor by $\eta^{-1}=V_T\,d\ln J/dV$. In this range
\begin{equation}
\eta\simeq\frac{1}{1-V_T/(V_{bi}-V)}>1 .
\end{equation}
The excess over one arises because forward bias weakens the field that multiplies the exponential.

\subsection*{7. Finite exchange of electrons with the metal}

Premise 5 is now replaced. Let the electrons that enter the metal come from a Maxwell distribution with effective mass $m^*$. Their flux is $v_Rn(0)$, with
\begin{equation}
v_R=\int_0^\infty v\sqrt{\frac{m^*}{2\pi kT}}\,e^{-m^*v^2/2kT}dv=\sqrt{\frac{kT}{2\pi m^*}}.
\end{equation}
Let the metal emit the same flux at every bias. In equilibrium the two fluxes cancel, so the emitted flux is $v_Rn_0$. The net electric current is
\begin{equation}
J=qv_R[n(0)-n_0],\qquad n(0)=n_0+\frac{J}{qv_R}.
\end{equation}

The integrated transport equation for the uniform field, with $n(0)$ left open, reads
\begin{equation}
J=\frac{q\mu F}{1-e^{-FL/V_T}}\left[n_0e^{V/V_T}-n_0-\frac{J}{qv_R}\right].
\end{equation}
Write $J_M$ for the boxed result and collect the terms in $J$:
\begin{equation}
J=\frac{J_M}{1+K},\qquad K=\frac{\mu F}{v_R\left(1-e^{-FL/V_T}\right)}.
\end{equation}
For $K\ll1$ the boxed result returns. For $K\gg1$ the field and the mobility cancel:
\begin{equation}
J\to qv_Rn_0\left(e^{V/V_T}-1\right).
\end{equation}
This is the thermionic emission law. The boxed result thus requires $K\ll1$. Since $F$ grows with reverse bias, this condition limits the range of the linear reverse current.

\subsection*{8. Electron charge at zero bias}

Premises 2 and 3 can be relaxed together at $V=0$. Let the $n^+$ region have the uniform density $N_D$ of ionised donors and extend far beyond $L$. Let the layer stay free of donors. Measure the band edge from its value deep in the $n^+$ region by
\begin{equation}
y(x)=\frac{E_C(x)-E_C(\infty)}{kT},\qquad n=N_De^{-y},\qquad y(0)=y_m=\frac{V_{bi}}{V_T}.
\end{equation}
Here $\phi_n$ is taken deep in the $n^+$ region, so $\phi_n=V_T\ln(N_C/N_D)$. The local field magnitude is $F(x)=-V_Ty'$.

In the $n^+$ region Poisson's equation is $F'=-q(N_D-n)/\varepsilon$. Multiply it by $F=-V_Ty'$:
\begin{equation}
\frac{d}{dx}\frac{F^2}{2}=\frac{kTN_D}{\varepsilon}\left(1-e^{-y}\right)y' .
\end{equation}
Integrate from the field-free interior, where $y=0$, to $x=L$, where $y=y_L$:
\begin{equation}
F^2(L)=\frac{2kTN_D}{\varepsilon}\left(y_L+e^{-y_L}-1\right).
\end{equation}

In the layer the donor term is absent, so $d(F^2/2)/dx=-(kTN_D/\varepsilon)e^{-y}y'$. The field is continuous at $L$, because both sides have the same permittivity and no sheet charge is assumed there. Integration from $L$ into the layer gives
\begin{equation}
F^2=F^2(L)+\frac{2kTN_D}{\varepsilon}\left(e^{-y}-e^{-y_L}\right)
=\frac{2kTN_D}{\varepsilon}\left(g+e^{-y}\right),
\end{equation}
with $g=y_L-1$.

With the Debye length $\lambda=\sqrt{\varepsilon V_T/(qN_D)}$ this is $F=(V_T/\lambda)\sqrt{2(g+e^{-y})}$. The layer thickness fixes $g$ through $dx=-V_Tdy/F$:
\begin{equation}
\frac{L}{\lambda}=\int_{1+g}^{y_m}\frac{dy}{\sqrt{2(g+e^{-y})}} .
\end{equation}
Put $w(y)=\sqrt{1+e^{-y}/g}$. Then $w'=-(w^2-1)/(2w)$, and
\begin{equation}
\frac{d}{dy}\left[y+2\ln(1+w)\right]=1-\frac{w-1}{w}=\frac1w .
\end{equation}
The condition for $g$ becomes
\begin{equation}
\sqrt{2g}\,\frac{L}{\lambda}=y_m-1-g+2\ln\frac{1+w(y_m)}{1+w(1+g)} .
\end{equation}

The field at the metal is $F(0)=(V_T/\lambda)\sqrt{2(g+e^{-y_m})}$, to be compared with $V_{bi}/L$. The conductance follows from the general current formula of Section 3, with the Fermi level taken as flat in the $n^+$ region. Since $\psi/V_T=y_m-y$,
\begin{equation}
G_0'=\frac{q\mu n_0}{I},\qquad I=\lambda\int_{1+g}^{y_m}\frac{e^{-(y_m-y)}}{\sqrt{2(g+e^{-y})}}\,dy .
\end{equation}
The weight $e^{-(y_m-y)}$ is largest at the metal, so the field there has the greatest influence on the conductance.

\subsection*{9. Illustration: undoped GaN on $n^+$ GaN}

Take wurtzite GaN with the $c$ axis along $x$, at 300 K. The static dielectric constant parallel to $c$ is 10.4 (compiled value, Ioffe Institute, 300 K). The undoped layer is 400 nm thick.

The remaining parameters are assumed and define a model diode: barrier height 0.8 V, effective mass 0.2 electron masses, mobility 10 cm$^2$/(V s) and donor density $N_D=$ 5 × 10¹⁷ cm$^{-3}$ in the $n^+$ region. They give
\begin{itemize}
\item $V_T=$ 25.9 mV;
\item $N_C=2(2\pi m^*kT/h^2)^{3/2}=$ 2.24 × 10¹⁸ cm$^{-3}$, with $h$ Planck's constant;
\item $\phi_n=V_T\ln(N_C/N_D)=$ 0.0388 V and $V_{bi}=$ 0.761 V;
\item $n_0=$ 8.16 × 10⁴ cm$^{-3}$;
\item $C=\varepsilon/L=$ 2.30 × 10⁻⁸ F/cm$^2$.
\end{itemize}

The boxed characteristic yields:

\begin{center}
\begin{tabular}{lll}
$V$ (V) & $F$ (V/cm) & $J$ (A/cm$^2$)\\
\hline
0.1 & 1.65 × 10⁴ & 1.01 × 10⁻⁷\\
0.3 & 1.15 × 10⁴ & 1.65 × 10⁻⁴\\
$-$1 & 4.40 × 10⁴ & −5.76 × 10⁻⁹\\
$-$2 & 6.90 × 10⁴ & −9.03 × 10⁻⁹
\end{tabular}
\end{center}

The ratio of the two reverse currents is 1.57, which equals the ratio of the two fields. The reverse slope is $q\mu n_0/L=$ 3.27 × 10⁻⁹ A/(V cm$^2$). At $V=$ 0.3 V the ideality factor is 1.059.

At $V=-$2 V, Section 7 gives $K=$ 0.115, so finite exchange with the metal multiplies the tabulated current by 0.897. At zero bias, Section 8 gives a field at the metal of 0.927 times $V_{bi}/L$ and a conductance $G_0'$ of 0.927 times $G_0$. In this model diode the electron charge and the band bending in the $n^+$ region therefore lower both quantities.